# The Framework Si/Al Ratio from 29Si NMR Intensities: test program

```python
"""
Result under test: in a four-connected Si/Al framework without Al-O-Al links,
    Si/Al = sum_n I_n / sum_n (n/4) I_n ,
where I_n is the 29Si intensity of Si atoms having n Al neighbours (n = 0..4).
Neighbours are counted on explicit periodic lattices and the formula is compared
with the number of atoms placed. Also tested: the error made when Al-O-Al links
exist, and the standard error of the ratio obtained from a noisy spectrum.
"""
import itertools
import numpy as np

rng = np.random.default_rng(2718)
n_values = np.arange(5)


def build_net(basis, squared_bond, cells):
    """Neighbour table of a periodic net; coordinates in quarters of a cell edge."""
    period = 4 * cells
    sites = [tuple(4 * c + b for c, b in zip(cell, point))
             for cell in itertools.product(range(cells), repeat=3)
             for point in basis]
    index = {site: i for i, site in enumerate(sites)}
    offsets = [v for v in itertools.product((-1, 0, 1), repeat=3)
               if sum(x * x for x in v) == squared_bond]
    table = []
    for site in sites:
        near = [tuple((s + v) % period for s, v in zip(site, off))
                for off in offsets]
        table.append([index[p] for p in near if p in index])
    assert all(len(set(row)) == 4 for row in table)
    return np.array(table)


def two_colour(neighbours):
    """Split the net into two alternating sublattices."""
    colour = -np.ones(len(neighbours), dtype=int)
    colour[0] = 0
    stack = [0]
    while stack:
        site = stack.pop()
        for other in neighbours[site]:
            if colour[other] < 0:
                colour[other] = 1 - colour[site]
                stack.append(other)
    assert np.all(colour >= 0)
    assert np.all(colour[neighbours] != colour[:, None])
    return colour


def randomise(neighbours, start, trials):
    """Move Al atoms at random, rejecting moves that create Al-O-Al links."""
    occupied = start.tolist()
    al_sites = np.flatnonzero(start).tolist()
    near = neighbours.tolist()
    atoms = rng.integers(len(al_sites), size=trials).tolist()
    targets = rng.integers(len(occupied), size=trials).tolist()
    accepted = 0
    for atom, target in zip(atoms, targets):
        if occupied[target]:
            continue
        old = al_sites[atom]
        occupied[old] = False
        a, b, c, d = near[target]
        if occupied[a] or occupied[b] or occupied[c] or occupied[d]:
            occupied[old] = True
        else:
            occupied[target] = True
            al_sites[atom] = target
            accepted += 1
    return np.array(occupied), accepted


def silicon_counts(neighbours, is_al):
    """Number of Si atoms with 0, 1, 2, 3, 4 Al neighbours."""
    al_near = is_al[neighbours].sum(axis=1)
    return np.bincount(al_near[~is_al], minlength=5)


def ratio_from_intensities(intensity):
    return intensity.sum(axis=-1) / (intensity @ (n_values / 4))


diamond_basis = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0),
                 (1, 1, 1), (1, 3, 3), (3, 1, 3), (3, 3, 1)]
sodalite_basis = [(1, 0, 2), (3, 0, 2), (2, 1, 0), (2, 3, 0),
                  (0, 2, 1), (0, 2, 3), (3, 2, 0), (1, 2, 0),
                  (0, 3, 2), (0, 1, 2), (2, 0, 3), (2, 0, 1)]
nets = {"diamond": build_net(diamond_basis, 3, 5),
        "sodalite": build_net(sodalite_basis, 2, 5)}

# Al-avoiding lattices: formula against the atoms actually placed
print("Al-avoiding lattices (N_n = number of Si with n Al neighbours)")
for name, neighbours in nets.items():
    total = len(neighbours)
    colour = two_colour(neighbours)
    first_sublattice = np.flatnonzero(colour == 0)
    for target_ratio in (1.0, 1.5, 3.0, 9.0):
        number_al = round(total / (1 + target_ratio))
        start = np.zeros(total, dtype=bool)
        start[rng.choice(first_sublattice, number_al, replace=False)] = True
        mixed, accepted = randomise(neighbours, start, 200000)
        assert mixed.sum() == number_al
        assert not np.any(mixed[neighbours[mixed]])
        counts = silicon_counts(neighbours, mixed)
        true_ratio = (total - number_al) / number_al
        found = ratio_from_intensities(counts)
        assert abs(found - true_ratio) < 1e-12 * true_ratio
        share = np.mean(colour[mixed] == 0)
        print(f"{name}: Si {total - number_al}, Al {number_al}, "
              f"placed Si/Al {true_ratio:.4f}, formula {found:.4f}")
        print(f"  N_0..N_4 = {counts.tolist()}, accepted moves {accepted}, "
              f"Al on starting sublattice {100 * share:.1f} %")
        if target_ratio == 1.0:
            assert accepted == 0 and counts[4] == total - number_al
        if name == "diamond" and target_ratio == 3.0:
            example_start, example_counts = start, counts

# Same composition, different arrangement
neighbours = nets["diamond"]
total = len(neighbours)
number_al = int(example_start.sum())
number_si = total - number_al
true_ratio = number_si / number_al
start_counts = silicon_counts(neighbours, example_start)
start_fraction = start_counts / number_si
fraction = example_counts / number_si
assert np.max(np.abs(start_fraction - fraction)) > 0.05
assert abs(ratio_from_intensities(start_counts) - true_ratio) < 1e-12
print("Main example: diamond net, before and after the random moves")
print("N_0..N_4 before:", start_counts.tolist())
print("I_0..I_4 before (% of Si):", np.round(100 * start_fraction, 2).tolist())
print("I_0..I_4 after  (% of Si):", np.round(100 * fraction, 2).tolist())
print(f"Si-O-Al links before: {start_counts @ n_values}, "
      f"after: {example_counts @ n_values}, 4 N_Al: {4 * number_al}")
print(f"mean Al neighbours per Si: {fraction @ n_values:.4f}")
print(f"Si/Al from formula before: {ratio_from_intensities(start_counts):.4f}, "
      f"after: {ratio_from_intensities(example_counts):.4f}")

# Unrestricted placement: Al-O-Al links allowed
links = []
for trial in range(400):
    free = np.zeros(total, dtype=bool)
    free[rng.choice(total, number_al, replace=False)] = True
    counts = silicon_counts(neighbours, free)
    al_end_fraction = free[neighbours[free]].mean()
    apparent = ratio_from_intensities(counts)
    corrected_law = true_ratio / (1 - al_end_fraction)
    assert abs(apparent - corrected_law) < 1e-10
    links.append(counts @ n_values)
    if trial == 0:
        print("Unrestricted random placement, same composition")
        print(f"one lattice: N_0..N_4 = {counts.tolist()}")
        print(f"  Al-O-Al links {free[neighbours[free]].sum() // 2}, "
              f"f = {al_end_fraction:.4f}, apparent Si/Al {apparent:.4f}")
pooled = 4 * number_si / np.mean(links)
predicted = (total - 1) / number_al
assert abs(pooled / predicted - 1) < 0.01  # sampling error is near 0.1 %
print(f"apparent Si/Al from mean link count of {len(links)} lattices: {pooled:.3f}")
print(f"predicted (N-1)/N_Al: {predicted:.3f}, large-lattice limit R+1: "
      f"{true_ratio + 1:.3f}")

# Noisy model spectrum made from the intensities of the randomised lattice
shift = np.arange(-125.0, -65.0, 0.1)
centres = -105.0 + 5.0 * n_values
width = 1.5
lines = np.exp(-0.5 * ((shift[:, None] - centres) / width) ** 2)
lines /= width * np.sqrt(2 * np.pi)
clean = lines @ fraction
noise = 0.02 * clean.max()
spectra = clean + noise * rng.standard_normal((4000, len(shift)))
areas = np.linalg.lstsq(lines, spectra.T, rcond=None)[0].T
ratios = ratio_from_intensities(areas)
covariance = noise ** 2 * np.linalg.inv(lines.T @ lines)
gradient = (1 - n_values * true_ratio / 4) / (fraction @ (n_values / 4))
sigma = np.sqrt(gradient @ covariance @ gradient)
assert abs(ratios.std() / sigma - 1) < 0.07  # sampling error is near 1 %
assert abs(ratios.mean() - true_ratio) < 0.1 * sigma
assert abs(ratios[0] - true_ratio) < 5 * sigma
print("Model spectrum of the randomised lattice")
print("line positions n=0..4 (ppm):", centres.tolist())
print(f"Gaussian standard deviation {width:.1f} ppm, full width at half height "
      f"{width * np.sqrt(8 * np.log(2)):.2f} ppm")
print(f"point spacing {shift[1] - shift[0]:.1f} ppm, "
      f"noise {100 * noise / clean.max():.1f} % of highest point")
print("fitted areas, first spectrum (% of true total):",
      np.round(100 * areas[0], 2).tolist())
print(f"sum of fitted areas {100 * areas[0].sum():.2f} %, "
      f"sum of (n/4) areas {100 * areas[0] @ (n_values / 4):.2f} %")
print(f"Si/Al from first spectrum: {ratios[0]:.4f}")
print("gradient dR/dI_n, n=0..4 (I_n as fractions):",
      np.round(gradient, 3).tolist())
print(f"standard error of Si/Al: formula {sigma:.4f}, "
      f"scatter of {len(ratios)} spectra {ratios.std():.4f}")
print(f"mean Si/Al of these spectra: {ratios.mean():.4f}")

print("verified")
```

Printed output:

```
Al-avoiding lattices (N_n = number of Si with n Al neighbours)
diamond: Si 500, Al 500, placed Si/Al 1.0000, formula 1.0000
  N_0..N_4 = [0, 0, 0, 0, 500], accepted moves 0, Al on starting sublattice 100.0 %
diamond: Si 600, Al 400, placed Si/Al 1.5000, formula 1.5000
  N_0..N_4 = [93, 26, 77, 196, 208], accepted moves 18239, Al on starting sublattice 99.0 %
diamond: Si 750, Al 250, placed Si/Al 3.0000, formula 3.0000
  N_0..N_4 = [153, 295, 215, 73, 14], accepted moves 33950, Al on starting sublattice 47.2 %
diamond: Si 900, Al 100, placed Si/Al 9.0000, formula 9.0000
  N_0..N_4 = [553, 297, 47, 3, 0], accepted moves 112998, Al on starting sublattice 50.0 %
sodalite: Si 750, Al 750, placed Si/Al 1.0000, formula 1.0000
  N_0..N_4 = [0, 0, 0, 0, 750], accepted moves 0, Al on starting sublattice 100.0 %
sodalite: Si 900, Al 600, placed Si/Al 1.5000, formula 1.5000
  N_0..N_4 = [136, 38, 123, 296, 307], accepted moves 18514, Al on starting sublattice 98.8 %
sodalite: Si 1125, Al 375, placed Si/Al 3.0000, formula 3.0000
  N_0..N_4 = [261, 405, 307, 127, 25], accepted moves 35101, Al on starting sublattice 55.7 %
sodalite: Si 1350, Al 150, placed Si/Al 9.0000, formula 9.0000
  N_0..N_4 = [827, 446, 77, 0, 0], accepted moves 112645, Al on starting sublattice 52.0 %
Main example: diamond net, before and after the random moves
N_0..N_4 before: [271, 126, 208, 122, 23]
I_0..I_4 before (% of Si): [36.13, 16.8, 27.73, 16.27, 3.07]
I_0..I_4 after  (% of Si): [20.4, 39.33, 28.67, 9.73, 1.87]
Si-O-Al links before: 1000, after: 1000, 4 N_Al: 1000
mean Al neighbours per Si: 1.3333
Si/Al from formula before: 3.0000, after: 3.0000
Unrestricted random placement, same composition
one lattice: N_0..N_4 = [234, 299, 174, 41, 2]
  Al-O-Al links 111, f = 0.2220, apparent Si/Al 3.8560
apparent Si/Al from mean link count of 400 lattices: 3.990
predicted (N-1)/N_Al: 3.996, large-lattice limit R+1: 4.000
Model spectrum of the randomised lattice
line positions n=0..4 (ppm): [-105.0, -100.0, -95.0, -90.0, -85.0]
Gaussian standard deviation 1.5 ppm, full width at half height 3.53 ppm
point spacing 0.1 ppm, noise 2.0 % of highest point
fitted areas, first spectrum (% of true total): [20.62, 39.33, 28.6, 9.36, 2.17]
sum of fitted areas 100.08 %, sum of (n/4) areas 33.32 %
Si/Al from first spectrum: 3.0034
gradient dR/dI_n, n=0..4 (I_n as fractions): [3.0, 0.75, -1.5, -3.75, -6.0]
standard error of Si/Al: formula 0.0117, scatter of 4000 spectra 0.0119
mean Si/Al of these spectra: 3.0004
verified
```
